Orientational entropy of the silicon <110> split interstitial

**Problem**

A silicon self-interstitial can take the form of a <110> split interstitial, or dumbbell: two silicon atoms share one lattice site, and the line joining them lies along a <110> axis. Take the defect to be neutral and without spin degeneracy. Suppose that a calculation for one fixed orientation, including its vibrations, gives the formation free energy

G₁ = H − T S_vib,

with H = 3.50 eV and S_vib = 5.0 k_B, both independent of temperature. These are round model values. The lattice parameter is a = 5.43 Å.

(a) How many equivalent orientations does the dumbbell have at each site?

(b) By how much do they lower the effective formation free energy at 1300 K, and what is the equilibrium concentration?

(c) What do they do to the slope of an Arrhenius plot of the concentration?

In the algebra, hartree atomic units are used and temperature enters as the energy k_BT. Numerical energies are in eV.

**A tempting solution**

The directions of type <110> have one zero component and two components equal to ±1. The zero can stand in three places, and the two signs can be chosen in four ways, which gives

3 × 4 = 12

directions. The dumbbell can point along any of them, so its orientational entropy is k_B ln 12. At 1300 K, k_BT = 0.112 eV, and the free energy falls by

k_BT ln 12 = 0.112 eV × 2.485 = 0.278 eV.

The formation energy is therefore 3.50 − 0.28 = 3.22 eV, and this is the slope that an Arrhenius plot will show.

**Where it fails**

There are two faults. The first is in the word "point". An arrow has a head and a tail, but a dumbbell of two silicon atoms has neither. Let the atoms be A and B. Reversing the arrow puts A where B was and B where A was. The set of occupied positions is the same as before, so no new state has been made.

The labels A and B do not rescue the count. In a classical partition sum, a crystal of M atoms has M! labelled arrangements for each set of occupied positions, and the sum is divided by M! because the atoms are identical. Each set of positions then counts once. The exchange of A and B is one of the M! permutations already removed. To count the two arrows separately would put part of that factor back.

The second fault is the step from a lower free energy to a lower formation energy. The term k_BT ln g, with g the number of orientations, is proportional to temperature. It is an entropy term, and a term of this kind changes the height of an Arrhenius line but not its slope, as is shown below.

**The number of orientations**

Since opposite arrows describe the same dumbbell,

g = 12/2 = 6.

This counts axes. It remains to show that the six axes carry equivalent defects, and that each axis carries one such defect and not two. The second point needs care, because the middle of the dumbbell need not sit on the lattice site.

Put the site at the origin, with the cube edges as coordinate axes. Its four neighbours are at a/4 times

(1, 1, 1), (−1, −1, 1), (1, −1, −1), (−1, 1, −1).

Place the dumbbell atoms at

(d, d, s) and (−d, −d, s),

so that the axis is [110] and the midpoint is displaced by s along z. The first two neighbours lie in the plane that contains the dumbbell and the z axis, and both are on the +z side. They crowd the dumbbell atoms from above, so the dumbbell moves down and s is negative.

An illustrative geometry shows the size of the effect. With d = 0.15a and s = −0.125a, the dumbbell is 2.30 Å long. The distance from the atom at (d, d, s) to the neighbour at (a/4)(1, 1, 1) is

a √(0.10² + 0.10² + 0.375²) = 2.18 Å.

Reversing the shift to s = +0.125a changes the last difference from 0.375 to 0.125, and the distance drops to 1.02 Å. The neighbours were held at their lattice positions in this comparison. The reversed structure is thus a different, strongly crowded one. Even if some relaxed form of it were stable, it would have its own energy and would not be a seventh equivalent orientation.

Now consider the symmetry operations that leave the site in place. Each neighbour vector above has a positive product of its three components. A permutation of x, y and z preserves this product, and so does a change of two signs, while a change of one or three signs reverses it. The operations that map the four neighbours among themselves are therefore the 6 permutations combined with the 4 choices of an even number of sign changes:

6 × 4 = 24.

They also preserve the whole crystal. The face-centred cubic sublattice through the origin is unchanged by any permutation or sign change. The other sublattice is the same array displaced by a neighbour vector. An operation turns this vector into another neighbour vector, and two neighbour vectors differ by a translation of the sublattice.

Which of the 24 leave the dumbbell itself unchanged? The vector joining its atoms is proportional to (1, 1, 0), and it must go into itself or its negative. Hence z must stay in third place, while x and y may be exchanged or not. The signs of x and y must be both kept or both changed, since changing one would turn the axis into [1 −1 0]. The number of sign changes is even, so the sign of z is then kept, and with it the shift s. This leaves

2 × 2 = 4

operations, which form the group C2v.

Let h be an operation that carries the dumbbell D into D′. Then every operation hk, with k one of these four, also carries D into D′. Conversely, if h′ carries D into D′, then h⁻¹h′ leaves D unchanged and is one of the four. Each distinct dumbbell is thus reached by four of the 24 operations, and

g = 24/4 = 6.

The six are listed here with the direction of the midpoint shift:

[110], −z; [1 −1 0], +z
[101], −y; [1 0 −1], +y
[011], −x; [0 1 −1], +x

Each axis brings its own shift, fixed by the surroundings. The shift therefore adds no factor of two.

One more kind of double counting has to be excluded: a dumbbell assigned to one site might be the same object as a dumbbell assigned to another. For the geometry above, applying all symmetry operations of the crystal gives 48 different dumbbells in the cubic cell of eight atoms. This is 6 × 8, so none is shared.

**Two cases in which twelve is right**

If the two atoms are of different elements, the arrow acquires a meaning, because exchanging them gives a different arrangement. Of the four operations above, the two that exchange the ends no longer leave the defect unchanged. Two remain, and the count is 24/2 = 12.

The second case is a silicon dumbbell that freezes into a tilted shape, with one end higher than the other, and keeps only one mirror plane. Again two operations remain and there are 12 states. If G₁ is then the free energy of one tilted minimum, the extra lowering relative to six states is k_BT ln 2 = 0.078 eV at 1300 K. If instead the barrier between the two tilts is small compared with k_BT, the defect swings through both, and the vibrational part of G₁ must be calculated for the whole motion, because harmonic vibrations about one tilt do not describe it. Once that is done, a further factor of two would be wrong. The answer six assumes the full C2v symmetry, either in the relaxed shape itself or on average over such a rapid motion that is already included in G₁.

**From the count to the free energy**

Let the crystal have N sites, each either normal or holding one dumbbell. Neglect interactions between defects. The extra atom comes from a reservoir of perfect silicon, and its free-energy cost is included in G₁. Relative to a normal site, one dumbbell of given orientation has the weight

x = exp(−G₁/k_BT).

The n defects can be placed in N!/[n!(N − n)!] ways and oriented in gⁿ ways. The partition sum is therefore

Z = Σₙ N!/[n!(N − n)!] (gx)ⁿ = (1 + gx)ᴺ,

by the binomial theorem. Differentiation with respect to x brings down a factor n/x in each term, so the mean number of defects is

⟨n⟩ = x ∂ln Z/∂x = N gx/(1 + gx).

The occupied fraction θ = ⟨n⟩/N then obeys

1 − θ = 1/(1 + gx),
θ/(1 − θ) = gx.

Define the effective formation free energy per site by θ/(1 − θ) = exp(−G_eff/k_BT). Taking the logarithm of gx gives

−G_eff/k_BT = ln g − G₁/k_BT,

and multiplication by −k_BT gives

G_eff = G₁ − k_BT ln g.

When gx is much smaller than one, θ ≈ gx. With N_site the number of sites per volume, the concentration becomes

c = N_site exp(−G_eff/k_BT) = 6 N_site exp(−G₁/k_BT).

The two forms are the same statement. The six may stand in the prefactor or inside G_eff, but not in both. It must also be absent from G₁. That holds for a relaxed structure with harmonic vibrations about a single minimum. It does not hold for a free energy sampled over a motion in which the dumbbell visits all its orientations.

The entropy follows from the same count. The factor gⁿ contributes k_B ln gⁿ = n k_B ln g, or k_B ln 6 = 1.79 k_B per defect. The entropy of choosing the sites is separate. It comes from the binomial factor and is what makes the concentration nonzero even though G_eff is positive.

**Numbers at 1300 K**

With k_BT = 0.11203 eV and ln 6 = 1.7918, the lowering is

k_BT ln 6 = 0.11203 eV × 1.7918 = 0.2007 eV,

or 0.00738 hartree. The free energies are

G₁ = 3.50 − 5.0 × 0.11203 = 2.940 eV,
G_eff = 2.940 − 0.201 = 2.739 eV.

The cubic cell contains eight sites, so

N_site = 8/(5.43 × 10⁻⁸ cm)³ = 5.00 × 10²² cm⁻³.

One orientation alone would give

c₁ = N_site exp(−2.940/0.11203) = 2.0 × 10¹¹ cm⁻³,

and all six give

c = 6c₁ = 1.2 × 10¹² cm⁻³.

The tempting solution would have given twice this value. The occupied fraction is about 2 × 10⁻¹¹, so the dilute form is safe: replacing gx/(1 + gx) by gx changes the free energy by about 3 × 10⁻¹² eV.

At 300 K the lowering is 0.046 eV, and it vanishes as T tends to zero. The factor in the equilibrium concentration is still six at 300 K, because the smaller lowering is divided by a smaller k_BT. What may fail on cooling is equilibrium itself. The result requires interstitials to form and disappear within the time available, so that their number can follow the temperature. Rotation alone evens out the orientations but cannot change the number.

**The Arrhenius slope**

Insert G₁ = H − T S_vib into the dilute concentration and take the logarithm:

ln c = ln N_site + ln 6 + S_vib/k_B − H/k_BT.

With N_site, S_vib and H held fixed, the derivative with respect to 1/k_BT is

d ln c/d(1/k_BT) = −H.

The term ln 6 is a constant and drops out. The line is raised by ln 6 = 1.79 at every temperature, and its slope still gives 3.50 eV, not 3.22 eV. As a test, the occupation of a three-site lattice was summed over all its states at 1295 K and 1305 K with the parameters of the problem. The slope between the two temperatures came out as 3.5000 eV.

The answers are therefore: (a) six orientations; (b) a lowering of 0.20 eV and a concentration of 1.2 × 10¹² cm⁻³ in this model; (c) no change of slope, as long as the six orientations have equal energies.

**When strain makes the orientations unequal**

The factor six requires equal energies. If orientation i lies Δᵢ above the lowest, the weight of one site's dumbbells is

Σᵢ exp[−(G₁ + Δᵢ)/k_BT] = exp(−G₁/k_BT) Σᵢ exp(−Δᵢ/k_BT),

where G₁ now belongs to the lowest orientation. The lowering below that level is

L = k_BT ln Σᵢ exp(−Δᵢ/k_BT).

Consider a (001) layer with strain e along x and y and strain p along z. To first order in strain, a defect with elastic dipole tensor P has the energy −Σ P_jk ε_jk. For the [110] dumbbell, let P₁, P₂ and P₃ be the principal values along [110], [1 −1 0] and [001]. The strain along either of the first two directions is (e + e)/2 = e, and along the third it is p:

E_in = −[(P₁ + P₂)e + P₃p].

The [1 −1 0] dumbbell has the same energy, since P₁ and P₂ merely change places. For the [101] dumbbell, the first two principal directions are [101] and [1 0 −1], along which the strain is (e + p)/2. The third is y, with strain e:

E_out = −[(P₁ + P₂)(e + p)/2 + P₃e].

The remaining three dumbbells have this energy too, by the equivalence of x and y and of the two signs. Subtracting, and using e − (e + p)/2 = (e − p)/2,

Δ = E_out − E_in = [(P₁ + P₂)/2 − P₃](e − p).

Take the assumed values P₁ = 8 eV, P₂ = 6 eV and P₃ = 2 eV, a tensile strain e = 1.00% and p = −0.77%. Then

Δ = (7 − 2) eV × 0.0177 = 0.0885 eV.

This is a first-order value. At a strain of 1% the higher-order terms left out can change it by 10 to 20%, so the last digits belong to the model only.

Two orientations are low and four are high, so

L = k_BT ln[2 + 4 exp(−0.0885/0.11203)] = 0.150 eV.

For Δ much smaller than k_BT this returns to k_BT ln 6. For Δ much larger it tends to k_BT ln 2. If Δ is negative, the four become the low group and the limit for large splitting is k_BT ln 4. Between these limits L is not proportional to temperature, so the Arrhenius slope does change. With Δ independent of temperature, the apparent enthalpy exceeds that of the lowest level by the thermal average of Δᵢ, here 0.042 eV. A smaller L does not by itself mean fewer interstitials, because strain also shifts the lowest level and the reservoir. Neither shift is included in L. With the assumed values the lowest level moves by E_in = −(14 × 0.0100 − 2 × 0.0077) eV = −0.125 eV, which outweighs the 0.05 eV lost in L. The shift of the reservoir is not estimated here.

**Beside a real anneal**

A temperature of 1300 K lies in the range of high-temperature silicon processing, and a strain of 1% is roughly that of deliberately strained layers, far above that of an ordinary unstressed wafer. The value H = 3.50 eV is of the size found in electronic-structure calculations, but these differ among themselves by several tenths of an eV or more. The vibrational term here is 0.56 eV, larger than the orientational one, and an error of one k_B in it shifts G_eff by 0.11 eV. The value of c is therefore the result of this model and not a prediction for a wafer.

Other interstitial forms add to the total. There are two hexagonal sites and one tetrahedral site per atom. If neutral interstitials there lay 0.05 and 0.15 eV above G₁ in free energy, the effective free energy of all interstitials together would fall by a further 0.026 eV. This sum treats each form as a separate well, which requires barriers between them of several k_BT, and such a mixture of forms no longer has an Arrhenius slope equal to H. A singly charged tetrahedral state with two spin states, assumed 0.20 eV above G₁, would add 0.006 eV if included alone. That offset depends on the Fermi level, so doping can change its share. Thermal expansion, with a rough coefficient of 4 × 10⁻⁶ per K, reduces the site density by 1.2% from 300 K, which is equivalent to 0.001 eV.

The assumption most exposed in a device process is equilibrium with the reservoir. Ion implantation, for example, injects extra interstitials. A tenfold excess over equilibrium corresponds to k_BT ln 10 = 0.26 eV at 1300 K, more than the whole orientational term. If the dumbbells still rotate quickly, they remain spread evenly over the six orientations in an unstrained crystal, but their total number is no longer set by G_eff. The values used here are collected in the numerical output below.

Calculated quantities

```
COUNT
Site symmetry operations: 24
Operations leaving dumbbell unchanged: 4
Orientations per site: 6
Dumbbells per 8-atom cubic cell: 48
Arrow directions, labelled atoms: 12
States per site if frozen in tilted shape: 12
Model dumbbell length: 2.30 angstrom
Closest neighbour, correct shift: 2.18 angstrom
Closest neighbour, reversed shift: 1.02 angstrom
WORKED EXAMPLE
Temperature: 1300 K
Lattice parameter: 5.43 angstrom
Formation enthalpy H (input): 3.50 eV
Vibrational entropy (input): 5.0 k_B
kT: 0.11203 eV
ln 6: 1.7918
Entropy from lattice sum: 1.7918 k_B
Lowering kT ln 6: 0.2007 eV
Same lowering: 0.00738 hartree
Lowering at 300 K: 0.0463 eV
G_1, one orientation: 2.9399 eV
G_eff, six orientations: 2.7392 eV
Site density: 4.997e+22 cm^-3
Concentration, one orientation: 2.002e+11 cm^-3
Concentration, six orientations: 1.201e+12 cm^-3
Arrhenius slope from lattice sum: 3.5000 eV
NEGLECTED EFFECTS
Free energy of vibrational term: 0.560 eV
Error from 1 k_B of vibrational entropy: 0.112 eV
Error from counting 12, not 6: 0.078 eV
Hexagonal, tetrahedral sites per atom: 2, 1
Their assumed offsets: 0.05, 0.15 eV
Extra lowering from both: 0.0256 eV
Charged state assumed offset: 0.20 eV
Extra lowering, charged only: 0.0061 eV
Dipole values P1, P2, P3 (input): 8, 6, 2 eV
In-plane strain (input): 1.00 %
Out-of-plane strain (input): -0.77 %
Low, high orientations: 2, 4
Strain splitting: 0.0885 eV
Lowering below lowest level, strained: 0.1500 eV
Site-blocking correction: 2.7e-12 eV
Linear expansion (rough input): 4.0e-06 1/K
Site density change from 300 K: -1.19 %
Equivalent free-energy shift: 0.0013 eV
```
